# Coupled Quasi-Steady Laws for Two Internal-Oxidation Fronts: test program

```python
"""Two internal-oxidation fronts in an alloy with two immobile solutes.

Result under test: oxygen (diffusivity D, surface fraction Ns) oxidises solute B
at the outer front X1, where its fraction is N1, and solute A at the inner front
X2 > X1, where it is zero.  With qA, qB the oxygen atoms bound per metal atom,
    X1^2 = 2 k1 t,  X2^2 = 2 k2 t,  r = X2/X1,
    s r^2 - (s+1) r - beta = 0,  s = (Ns-N1)/N1,  beta = qB/qA,
    k2 = D N1 r / (qA (r-1)),  k1 = k2/r^2.
This assumes complete capture of B at X1 and Ns << qA, qB.  Trailing capture,
where a fraction N1/N of B stays dissolved (one O per B), is solved as well.
Reduced units in the functions: D = 1, Ns = 1, n1 = N1/Ns, qA and qB over Ns.
"""
import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp, quad, simpson
from scipy.optimize import brentq, fsolve
from scipy.special import erf, erfc, erfcx


def closed_form(n1, qA, qB):
    """Ratio r and parabolic constants k1, k2 of the quasi-steady law."""
    s, beta = (1 - n1) / n1, qB / qA
    r = ((s + 1) + np.sqrt((s + 1)**2 + 4 * s * beta)) / (2 * s)
    k2 = n1 * r / (qA * (r - 1))
    return r, k2 / r**2, k2


def follow_fronts(n1, qA, qB, r_start, t_end):
    """Integrate the two oxygen balances from X1 = 1, X2 = r_start."""
    def speeds(t, X):
        flux_outer = (1 - n1) / X[0]
        flux_inner = n1 / (X[1] - X[0])
        return [(flux_outer - flux_inner) / qB, flux_inner / qA]
    return solve_ivp(speeds, (0, t_end), [1.0, r_start], method="DOP853",
                     rtol=1e-12, atol=1e-13)


def with_storage(n1, qA, qB):
    """Error-function solution with matrix storage: X = 2 g sqrt(t)."""
    r, k1, k2 = closed_form(n1, qA, qB)
    scale = np.sqrt(np.array([k1, k2]) / 2)

    def balance(u):
        g1, g2 = u * scale
        c = 2 / np.sqrt(np.pi)
        between = n1 * c / (erf(g2) - erf(g1))
        outer = (1 - n1) * c / erf(g1)
        return [(outer - between) * np.exp(-g1**2) / (2 * qB * g1) - 1,
                between * np.exp(-g2**2) / (2 * qA * g2) - 1]
    u = fsolve(balance, [1.0, 1.0], xtol=1e-13)
    assert np.max(np.abs(balance(u))) < 1e-8
    return u * scale


def trailing(n1, qA, qB, storage):
    """Similarity profile N(y), y = x/X2, with B partly dissolved behind X1."""
    def reach_n1(y, u):
        return u[0] - n1
    reach_n1.terminal = True

    def profile(kappa):
        gap = solve_ivp(lambda y, u: [u[1], -kappa * y * storage * u[1]],
                        (1, 0), [0.0, -qA * kappa], events=reach_n1,
                        rtol=1e-9, atol=1e-12)
        y1, start = gap.t_events[0][0], gap.y_events[0][0]
        body = solve_ivp(
            lambda y, u: [u[1], -kappa * y * (storage + qB * n1 / u[0]**2) * u[1]],
            (y1, 0), start, dense_output=True, rtol=1e-9, atol=1e-12)
        return y1, body
    kappa = brentq(lambda k: profile(k)[1].y[0, -1] - 1,
                   0.6 / (qA + qB), 1.001 / qA, xtol=1e-14, rtol=1e-11)
    y1, body = profile(kappa)
    y = np.linspace(0, y1, 4001)
    captured = 1 - n1 / body.sol(y)[0]
    return kappa, y1, y, captured, body.sol


def simulate(n1, qA, qB, is_trailing, t_end, cells=80):
    """Oxygen conservation on a fixed grid of length 1; no front is tracked."""
    dx = 1 / cells
    steps = int(np.ceil(t_end / (0.3 * dx**2)))
    dt = t_end / steps
    total = np.zeros(cells)
    flux = np.zeros(cells + 1)
    for step in range(steps + 1):
        above = total - qA
        if is_trailing:
            e = above - qB
            free = np.where(above > n1, 0.5 * (e + np.sqrt(e * e + 4 * qB * n1)),
                            np.maximum(above, 0))
        else:
            free = (np.minimum(np.maximum(above, 0), n1)
                    + np.maximum(above - n1 - qB, 0))
        if step == steps:
            break
        flux[0] = 2 * (1 - free[0]) / dx
        flux[1:-1] = (free[:-1] - free[1:]) / dx
        total -= dt / dx * (flux[1:] - flux[:-1])
    depth_A = np.sum(np.minimum(total, qA)) / qA * dx
    amount_B = np.sum(np.maximum(total - qA - free, 0)) / qB * dx
    centres = (np.arange(cells) + 0.5) * dx
    onset = np.interp(-n1, -free, centres)
    return depth_A, amount_B, onset


# Grid simulation against the two similarity solutions, small capacities
tn1, tqA, tqB = 0.2, 6.0, 8.0
g1, g2 = with_storage(tn1, tqA, tqB)
t_end = (0.8 / (2 * g2))**2
sim_X2, sim_X1, _ = simulate(tn1, tqA, tqB, False, t_end)
ref_X1, ref_X2 = 2 * g1 * np.sqrt(t_end), 2 * g2 * np.sqrt(t_end)
# tolerances reflect a grid of 80 cells
assert abs(sim_X2 / ref_X2 - 1) < 0.01
assert abs(sim_X1 / ref_X1 - 1) < 0.02
kap, y1, y, cap, _ = trailing(tn1, tqA, tqB, 1.0)
tr_X2 = np.sqrt(2 * kap * t_end)
sim_tX2, sim_amount, sim_onset = simulate(tn1, tqA, tqB, True, t_end)
assert abs(sim_tX2 / tr_X2 - 1) < 0.01
assert abs(sim_amount / (tr_X2 * simpson(y=cap, x=y)) - 1) < 0.02
assert abs(sim_onset / (tr_X2 * y1) - 1) < 0.02

# Example inputs: rough copper regime, A = Al, B = Ni
T, D, Ns = 1123.0, 1e-5, 2e-5              # K, cm2/s, atom fraction
NA, NB, a, b = 0.01, 0.02, 1.5, 1.0
KB, hours = 4e-8, 10.0
t = hours * 3600
N1 = (KB / NB)**(1 / b)
n1, qA, qB = N1 / Ns, a * NA / Ns, b * NB / Ns
s, beta = (1 - n1) / n1, qB / qA
r, k1, k2 = closed_form(n1, qA, qB)
um = 1e4                                    # micrometres per cm
X1, X2 = np.sqrt(2 * k1 * D * t) * um, np.sqrt(2 * k2 * D * t) * um

# Quasi-steady law against the solution with storage, and order of its error
def storage_error(factor):
    g = with_storage(n1, factor * qA, factor * qB)
    k = closed_form(n1, factor * qA, factor * qB)[1:]
    return np.sqrt(np.array(k) / 2) / g - 1
err_once, err_twice = storage_error(1), storage_error(2)
assert np.max(np.abs(err_once)) < 1e-3
assert abs(err_once[1] / err_twice[1] - 2) < 0.1

# Attraction from both sides, moment law and approach exponent
for r_start in (1.15, 3.0):
    run = follow_fronts(n1, qA, qB, r_start, 100 / (2 * k1))
    assert abs(run.y[1, -1] / run.y[0, -1] - r) < 1e-4
    moment = qA * run.y[1]**2 + qB * run.y[0]**2 - 2 * run.t
    assert np.max(np.abs(moment - moment[0])) < 1e-7 * 2 * run.t[-1]
p = r * (2 * s * r - s - 1) / beta
run = follow_fronts(n1, qA, qB, r + 1e-5, 0.44 / (2 * k1))
p_run = -np.log((run.y[1, -1] / run.y[0, -1] - r) / 1e-5) / np.log(run.y[0, -1])
assert abs(p_run / p - 1) < 2e-3

# Oxygen share from the flux ratio, and the two limiting cases
share = (n1 / (X2 - X1)) / ((1 - n1) / X1)
assert abs(share - r / (r + beta)) < 1e-10
assert abs(closed_form(1 - 1e-4, qA, qB)[2] * qA - 1) < 1e-3
assert abs(closed_form(1e-5, qA, qB)[2] * (qA + qB) - 1) < 1e-3
only_A = np.sqrt(2 * D * t / qA) * um
merged = np.sqrt(2 * D * t / (qA + qB)) * um

# Trailing capture: moment law, size in the example, decay with N1/Ns
kap, y1, y, cap, sol = trailing(n1, qA, qB, 0.0)
assert abs(kap * (qA + 2 * qB * simpson(y=y * cap, x=y)) - 1) < 1e-5
tX2 = np.sqrt(2 * kap * D * t) * um
tX1 = y1 * tX2
half = brentq(lambda z: sol(z)[0] - 2 * n1, 0, y1) * tX2
ratios = [0.1, 0.01, 0.001]
trail_err = []
for q in ratios:
    kq = trailing(q, qA, qB, 0.0)[0]
    trail_err.append(np.sqrt(closed_form(q, qA, qB)[2] / kq) - 1)
assert abs(trail_err[0]) > abs(trail_err[1]) > abs(trail_err[2])
assert abs(trail_err[2]) < 0.01

# Solute mobility: enrichment of oxide, checked by the solute missing ahead
DA, DB = 3e-10, 3e-11                       # cm2/s, rough
enrich = []
for X, Dm in ((X2, DA), (X1, DB)):
    u = X / um / (2 * np.sqrt(Dm * t))
    gain = 1 / (np.sqrt(np.pi) * u * erfcx(u)) - 1
    missing = quad(lambda z: erfc(z) / erfc(u), u, u + 5)[0] / u
    assert abs(gain / missing - 1) < 1e-5
    enrich.append(gain)

# Obstruction by particles, temperature error, nonzero oxygen at inner front
V_AO, V_BO, V_metal = 26.0, 11.0, 7.0       # cm3/mol (Al2O3, NiO, Cu), rough
phi = (NA / 2 * V_AO + NB * V_BO) / V_metal
obstruct = np.sqrt((1 - phi) / (1 + phi / 2)) - 1
E_act, dT = 2.2e5, 10.0                     # J/mol for the product D*Ns, rough
warm = np.exp(-E_act / (2 * R) * (1 / (T + dT) - 1 / T)) - 1
n2 = 0.01 * n1
k2_shift = (1 - n2) * closed_form((n1 - n2) / (1 - n2),
                                  qA / (1 - n2), qB / (1 - n2))[2]
# dividing all oxygen amounts by 1-n2 leaves k2 itself unchanged in units of D
k2_shift /= (1 - n2)
direct_s = (1 - n1) / (n1 - n2)
direct_r = ((direct_s + 1) + np.sqrt((direct_s + 1)**2
            + 4 * direct_s * beta)) / (2 * direct_s)
assert abs(k2_shift * qA * (direct_r - 1) / ((n1 - n2) * direct_r) - 1) < 1e-10
inner_level = np.sqrt(k2_shift / k2) - 1

print(f"Temperature: {T:.0f} K; time: {hours:.0f} h")
print(f"Oxygen diffusivity D: {D:.1e} cm2/s")
print(f"Surface oxygen fraction Ns: {Ns:.1e}")
print(f"Solute fractions: N_A = {NA:.3f}, N_B = {NB:.3f}")
print(f"Oxygen per solute atom: a = {a:.1f}, b = {b:.1f}")
print(f"Solubility product K_B: {KB:.1e} (fractions)")
print(f"Oxygen fraction at outer front N1: {N1:.2e}")
print(f"N1/Ns = {n1:.3f}; s = {s:.3f}; beta = {beta:.4f}")
print(f"Bound oxygen: qA = {qA*Ns:.4f}, qB = {qB*Ns:.4f} per metal atom")
print(f"Depth ratio r = X2/X1: {r:.4f}")
print(f"Parabolic constant k1: {k1*D:.3e} cm2/s")
print(f"Parabolic constant k2: {k2*D:.3e} cm2/s")
print(f"Outer front X1: {X1:.1f} um = {X1/1e4:.5f} cm")
print(f"Inner front X2: {X2:.1f} um = {X2/1e4:.5f} cm")
print(f"Zone with only A oxidised, X2-X1: {X2-X1:.1f} um")
print(f"Share of oxygen passing the outer front: {share:.4f}")
print(f"Approach exponent p: formula {p:.3f}, integrated {p_run:.3f}")
print(f"Depth if B did not oxidise: {only_A:.1f} um")
print(f"Depth if both oxidised at one front: {merged:.1f} um")
print("Grid simulation / similarity solution (N1/Ns=0.2, qA=6Ns, qB=8Ns):")
print(f"  complete capture: X1 {sim_X1/ref_X1:.4f}, X2 {sim_X2/ref_X2:.4f}")
print(f"  trailing capture: X2 {sim_tX2/tr_X2:.4f}")
print("Trailing capture of dissolved B, example:")
print(f"  inner front X2: {tX2:.1f} um; onset of B oxidation X1: {tX1:.1f} um")
print(f"  depth where half of B is oxidised: {half:.1f} um")
print(f"  B still dissolved at the surface: {100*n1:.1f} %")
print(f"  error of closed law: X1 {100*(X1/tX1-1):.2f} %, X2 {100*(X2/tX2-1):.2f} %")
for q, e in zip(ratios, trail_err):
    print(f"  error in X2 at N1/Ns = {q:.3f}: {100*e:.3f} %")
print(f"Matrix storage, error: X1 {100*err_once[0]:.4f} %, X2 {100*err_once[1]:.4f} %")
print(f"Rough solute diffusivities: A {DA:.0e}, B {DB:.0e} cm2/s")
print(f"Oxide enrichment by mobility, complete capture: A {100*enrich[0]:.2f} %, B {100*enrich[1]:.2f} %")
print(f"Rough molar volumes: {V_AO:.0f}, {V_BO:.0f}, {V_metal:.0f} cm3/mol (Al2O3, NiO, Cu)")
print(f"Oxide volume fraction: {100*phi:.2f} %; depth change if uniform: {100*obstruct:.2f} %")
print(f"Rough activation energy of D*Ns: {E_act/1e3:.0f} kJ/mol")
print(f"Depth change for +{dT:.0f} K at fixed N1/Ns: {100*warm:.2f} %")
print(f"X2 change if all A is captured at an oxygen level of 1 % of N1: {100*inner_level:.4f} %")
print("finished without a failed check")
```

Running it gives:

```
Temperature: 1123 K; time: 10 h
Oxygen diffusivity D: 1.0e-05 cm2/s
Surface oxygen fraction Ns: 2.0e-05
Solute fractions: N_A = 0.010, N_B = 0.020
Oxygen per solute atom: a = 1.5, b = 1.0
Solubility product K_B: 4.0e-08 (fractions)
Oxygen fraction at outer front N1: 2.00e-06
N1/Ns = 0.100; s = 9.000; beta = 1.3333
Bound oxygen: qA = 0.0150, qB = 0.0200 per metal atom
Depth ratio r = X2/X1: 1.2314
Parabolic constant k1: 4.679e-09 cm2/s
Parabolic constant k2: 7.095e-09 cm2/s
Outer front X1: 183.5 um = 0.01835 cm
Inner front X2: 226.0 um = 0.02260 cm
Zone with only A oxidised, X2-X1: 42.5 um
Share of oxygen passing the outer front: 0.4801
Approach exponent p: formula 11.236, integrated 11.235
Depth if B did not oxidise: 309.8 um
Depth if both oxidised at one front: 202.8 um
Grid simulation / similarity solution (N1/Ns=0.2, qA=6Ns, qB=8Ns):
  complete capture: X1 0.9994, X2 1.0002
  trailing capture: X2 1.0000
Trailing capture of dissolved B, example:
  inner front X2: 246.1 um; onset of B oxidation X1: 207.1 um
  depth where half of B is oxidised: 177.4 um
  B still dissolved at the surface: 10.0 %
  error of closed law: X1 -11.37 %, X2 -8.16 %
  error in X2 at N1/Ns = 0.100: -8.162 %
  error in X2 at N1/Ns = 0.010: -2.367 %
  error in X2 at N1/Ns = 0.001: -0.382 %
Matrix storage, error: X1 0.0113 %, X2 0.0087 %
Rough solute diffusivities: A 3e-10, B 3e-11 cm2/s
Oxide enrichment by mobility, complete capture: A 3.93 %, B 0.63 %
Rough molar volumes: 26, 11, 7 cm3/mol (Al2O3, NiO, Cu)
Oxide volume fraction: 5.00 %; depth change if uniform: -3.73 %
Rough activation energy of D*Ns: 220 kJ/mol
Depth change for +10 K at fixed N1/Ns: 10.96 %
X2 change if all A is captured at an oxygen level of 1 % of N1: -0.1302 %
finished without a failed check
```
